# Electron density for a 0.092 eV bare plasmon in n-type GaN: a program that tests the result

```python
# Result under test: the bare plasmon energy E_p of electrons with band mass m
# (electron masses) in a medium of permittivity eps_inf fixes the density
#     n = eps_inf * m * E_p^2 / (4 pi * COULOMB * KINETIC),
# COULOMB = e^2/(4 pi eps0) in eV angstrom, KINETIC = hbar^2/m_e in eV angstrom^2.
# In atomic units this is n = eps_inf m E_p^2/(4 pi).
# The program also sizes phonon coupling, damping, nonparabolicity and dispersion.
# Internal units: eV and angstrom, except the sheet model, which is in SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10
KINETIC = const.hbar**2 / (const.m_e * const.e) * 1e20
PER_CM3 = 1e24                       # one per cubic angstrom in cm^-3

mass, eps_inf, plasmon = 0.2, 5.35, 0.092
phonon_lo, phonon_to = plasmon, 0.069      # rough GaN phonon energies, eV
gap, mobility, temperature = 3.4, 200.0, 300.0   # rough: eV, cm2/Vs, K
kT = const.k * temperature / const.e


def density_for(energy, m=mass, eps=eps_inf):
    return eps * m * energy**2 / (4 * np.pi * COULOMB * KINETIC)


n0 = density_for(plasmon)
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
n_atomic = eps_inf * mass * (plasmon / hartree)**2 / (4 * np.pi)
assert abs(n_atomic / bohr**3 / n0 - 1) < 1e-7


# Charged sheets in a fixed background: fields summed sheet by sheet, SI units.
def sheet_model_energy(density, friction_rate):
    count, spacing = 12, 1e-9
    n_si = density * 1e30
    rest = np.arange(count) + 0.5            # positions in units of spacing
    start = rest + 0.2 * np.sin(np.pi * rest / count)
    half_field = n_si * const.e * spacing / (2 * const.epsilon_0 * eps_inf)

    def motion(t, y):                        # time in femtoseconds
        pos, vel = y[:count], y[count:]
        sheets = np.sign(pos[:, None] - pos[None, :]).sum(axis=1)
        field = half_field * ((2 * pos - count) - sheets)
        accel = -const.e * field / (mass * const.m_e * spacing) * 1e-30
        return np.concatenate([vel, accel - friction_rate * vel])

    def crossing(t, y):
        return y[count // 2] - rest[count // 2]

    run = solve_ivp(motion, (0, 130), np.concatenate([start, np.zeros(count)]),
                    method="DOP853", rtol=1e-10, atol=1e-13, max_step=1.0,
                    events=crossing)
    times = run.t_events[0]
    assert len(times) >= 3
    half_period = (times[-1] - times[0]) / (len(times) - 1) * 1e-15
    return const.hbar * np.pi / half_period / const.e


sheet_free = sheet_model_energy(n0, 0.0)
assert abs(sheet_free / plasmon - 1) < 1e-6
linewidth = const.hbar / (mass * const.m_e * mobility * 1e-4)      # eV
rate_per_fs = linewidth * const.e / const.hbar * 1e-15
sheet_damped = sheet_model_energy(n0, rate_per_fs)
damped = np.sqrt(plasmon**2 - linewidth**2 / 4)
assert abs(sheet_damped / damped - 1) < 1e-6

# Occupied states of the parabolic band at zero and at finite temperature.
k_fermi = (3 * np.pi**2 * n0)**(1 / 3)
e_fermi = KINETIC * k_fermi**2 / (2 * mass)
node, weight = np.polynomial.legendre.leggauss(240)
cosine, cos_weight = np.polynomial.legendre.leggauss(60)
k_cold = k_fermi * (node + 1) / 2
w_cold = weight * k_fermi / 2 * k_cold**2 / np.pi**2
k_max = np.sqrt(2 * mass * 1.0 / KINETIC)       # states up to 1 eV
k_hot = k_max * (node + 1) / 2
w_hot = weight * k_max / 2 * k_hot**2 / np.pi**2
parabolic = KINETIC * k_hot**2 / (2 * mass)


def occupied(mu, band):
    return w_hot * expit((mu - band) / kT)


mu_hot = brentq(lambda mu: occupied(mu, parabolic).sum() - n0, -0.3, 0.4,
                xtol=1e-15, rtol=1e-14)
states = {"cold": (k_cold, w_cold), "hot": (k_hot, occupied(mu_hot, parabolic))}


# Zero of the random-phase dielectric function, summed over occupied states.
def rpa_energy(q, case):
    k, filled = states[case]
    transfer = KINETIC / mass * (q * k[:, None] * cosine[None, :] + q**2 / 2)
    measure = filled[:, None] * cos_weight[None, :] / 2

    def dielectric(energy):
        response = (measure * 2 * transfer / (energy**2 - transfer**2)).sum()
        return eps_inf - 4 * np.pi * COULOMB / q**2 * response

    return brentq(dielectric, 0.09, 0.12, xtol=1e-14, rtol=1e-14)


q_small = 0.02 * k_fermi
for case in states:
    assert abs(rpa_energy(0.002 * k_fermi, case) / plasmon - 1) < 2e-5
    k, filled = states[case]
    mean_speed2 = (filled * (KINETIC * k / mass)**2).sum() / filled.sum()
    if case == "cold":
        mean_speed2 = 0.6 * (KINETIC * k_fermi / mass)**2
    slope = (rpa_energy(q_small, case)**2 - plasmon**2) / q_small**2
    # the remaining difference is the next power of q
    assert abs(slope / mean_speed2 - 1) < 5e-3
q_example = 0.01                                 # 0.1 per nm
rpa_cold = rpa_energy(q_example, "cold")
rpa_hot = rpa_energy(q_example, "hot")


# Coupling to the polar lattice vibration through the common electric field.
def lattice_permittivity(energy):
    return eps_inf * (phonon_lo**2 - energy**2) / (phonon_to**2 - energy**2)


def total_permittivity(energy):
    return lattice_permittivity(energy) - eps_inf * plasmon**2 / energy**2


def coupled_modes(density):
    electron = 4 * np.pi * COULOMB * KINETIC * density / (eps_inf * mass)
    polar = np.array([np.sqrt(phonon_lo**2 - phonon_to**2), -np.sqrt(electron)])
    stiffness = np.diag([phonon_to**2, 0.0]) + np.outer(polar, polar)
    squares, vectors = np.linalg.eigh(stiffness)
    return np.sqrt(squares), vectors[1]**2       # energies, electronic shares


def coupled_formula(density):
    p2 = plasmon**2 * density / n0
    total = phonon_lo**2 + p2
    root = np.sqrt(total**2 - 4 * p2 * phonon_to**2)
    return np.sqrt(np.array([total - root, total + root]) / 2)


modes, electron_share = coupled_modes(n0)
zeros = [brentq(total_permittivity, 1e-3, phonon_to - 1e-7, xtol=1e-14),
         brentq(total_permittivity, phonon_lo, 0.4, xtol=1e-14)]
split = phonon_lo * np.sqrt(phonon_lo**2 - phonon_to**2)
resonant = np.sqrt(phonon_lo**2 + np.array([-split, split]))
assert np.allclose(zeros, modes, rtol=1e-9)
assert np.allclose(zeros, resonant, rtol=1e-9)
assert np.allclose(electron_share, 0.5, atol=1e-9)
for trial in np.logspace(17, 21, 41) / PER_CM3:
    low, high = coupled_modes(trial)[0]
    assert np.allclose([low, high], coupled_formula(trial), rtol=1e-7)
    assert low < phonon_to and high > phonon_lo
eps_static = lattice_permittivity(0.0)
n_static = density_for(plasmon, eps=eps_static)
mott_number = n0**(1 / 3) * bohr * eps_static / mass

# Nonparabolic band E(1 + alpha E) = k^2/(2m).
alpha = (1 - mass)**2 / gap


def stretch(k):
    return np.sqrt(1 + 2 * alpha * KINETIC * k**2 / mass)


def inverse_mass(k):                             # band Laplacian/3, times m
    return (1 / stretch(k)**3 + 2 / stretch(k)) / 3


def kane_band(k):
    return (stretch(k) - 1) / (2 * alpha)


k_probe, step = 0.06, 1e-3                       # finite-difference Laplacian
up, mid, down = kane_band(k_probe + np.array([step, 0.0, -step]))
laplacian = (up - 2 * mid + down) / step**2 + (up - down) / (step * k_probe)
assert abs(laplacian * mass / KINETIC / 3 / inverse_mass(k_probe) - 1) < 1e-3
volume_average = (w_cold * inverse_mass(k_cold)).sum() / n0
assert abs(volume_average * stretch(k_fermi) - 1) < 1e-10
n_kane_cold = brentq(
    lambda n: n / stretch((3 * np.pi**2 * n)**(1 / 3)) - n0, n0, 2 * n0,
    xtol=1e-18)
band_hot = kane_band(k_hot)
mu_kane = brentq(lambda mu: (occupied(mu, band_hot)
                             * inverse_mass(k_hot)).sum() - n0, -0.3, 0.4)
n_kane_hot = occupied(mu_kane, band_hot).sum()
assert n_kane_hot > n_kane_cold > n0

print(f"band mass: {mass:.2f} electron masses")
print(f"high-frequency permittivity: {eps_inf:.2f}")
print(f"target bare plasmon energy: {plasmon:.4f} eV")
print(f"e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print(f"hbar^2/m_e: {KINETIC:.4f} eV angstrom^2")
print(f"required density: {n0:.4e} per cubic angstrom")
print(f"required density: {n0 * PER_CM3:.4e} cm^-3")
print(f"sheet-model energy at this density: {sheet_free:.6f} eV")
print(f"density for energy 0.091 eV: {density_for(0.091) * PER_CM3:.3e} cm^-3")
print(f"density for mass 0.22: {density_for(plasmon, m=0.22) * PER_CM3:.3e} cm^-3")
print(f"rough transverse phonon energy: {phonon_to:.4f} eV")
print(f"LO phonon energy, set equal to plasmon: {phonon_lo:.4f} eV")
print(f"lower coupled mode: {modes[0]:.4f} eV")
print(f"upper coupled mode: {modes[1]:.4f} eV")
print(f"splitting of coupled modes: {modes[1] - modes[0]:.4f} eV")
print(f"electronic share of lower mode: {electron_share[0]:.3f}")
print(f"electronic share of upper mode: {electron_share[1]:.3f}")
print(f"static permittivity from the phonon energies: {eps_static:.2f}")
print(f"density if static permittivity is used: {n_static * PER_CM3:.3e} cm^-3")
print(f"Mott number n^(1/3) a: {mott_number:.3f}")
print(f"rough mobility: {mobility:.0f} cm2/Vs")
print(f"damping energy hbar/tau: {linewidth:.4f} eV")
print(f"damped plasmon energy, formula: {damped:.4f} eV")
print(f"damped plasmon energy, sheet model: {sheet_damped:.4f} eV")
print(f"plasmon energy over damping energy: {plasmon / linewidth:.2f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"Fermi wave vector: {k_fermi * 10:.4f} nm^-1")
print(f"Fermi energy at 0 K: {e_fermi:.4f} eV")
print(f"chemical potential at 300 K: {mu_hot:.4f} eV")
print(f"example wave vector: {q_example * 10:.2f} nm^-1")
print(f"bare plasmon at that wave vector, 0 K: {rpa_cold:.4f} eV")
print(f"bare plasmon at that wave vector, 300 K: {rpa_hot:.4f} eV")
print(f"rough band gap: {gap:.1f} eV")
print(f"nonparabolicity alpha: {alpha:.3f} eV^-1")
print(f"density with nonparabolic band, 0 K: {n_kane_cold * PER_CM3:.3e} cm^-3")
print(f"density with nonparabolic band, 300 K: {n_kane_hot * PER_CM3:.3e} cm^-3")
print(f"nonparabolic change of density, 0 K: {100 * (n_kane_cold / n0 - 1):.1f} %")
print(f"nonparabolic change of density, 300 K: {100 * (n_kane_hot / n0 - 1):.1f} %")
print("no test failed")
```

Printed output:

```
band mass: 0.20 electron masses
high-frequency permittivity: 5.35
target bare plasmon energy: 0.0920 eV
e^2/(4 pi eps0): 14.3996 eV angstrom
hbar^2/m_e: 7.6200 eV angstrom^2
required density: 6.5682e-06 per cubic angstrom
required density: 6.5682e+18 cm^-3
sheet-model energy at this density: 0.092000 eV
density for energy 0.091 eV: 6.426e+18 cm^-3
density for mass 0.22: 7.225e+18 cm^-3
rough transverse phonon energy: 0.0690 eV
LO phonon energy, set equal to plasmon: 0.0920 eV
lower coupled mode: 0.0535 eV
upper coupled mode: 0.1186 eV
splitting of coupled modes: 0.0651 eV
electronic share of lower mode: 0.500
electronic share of upper mode: 0.500
static permittivity from the phonon energies: 9.51
density if static permittivity is used: 1.168e+19 cm^-3
Mott number n^(1/3) a: 0.471
rough mobility: 200 cm2/Vs
damping energy hbar/tau: 0.0289 eV
damped plasmon energy, formula: 0.0909 eV
damped plasmon energy, sheet model: 0.0909 eV
plasmon energy over damping energy: 3.18
temperature: 300 K
thermal energy kT: 0.0259 eV
Fermi wave vector: 0.5794 nm^-1
Fermi energy at 0 K: 0.0639 eV
chemical potential at 300 K: 0.0535 eV
example wave vector: 0.10 nm^-1
bare plasmon at that wave vector, 0 K: 0.0936 eV
bare plasmon at that wave vector, 300 K: 0.0944 eV
rough band gap: 3.4 eV
nonparabolicity alpha: 0.188 eV^-1
density with nonparabolic band, 0 K: 6.727e+18 cm^-3
density with nonparabolic band, 300 K: 6.807e+18 cm^-3
nonparabolic change of density, 0 K: 2.4 %
nonparabolic change of density, 300 K: 3.6 %
no test failed
```
